**Two decay lengths under a metal on two coupled sheets**

The program tests the claim that the potentials under an equipotential metal decay with two lengths, whose inverse squares are the eigenvalues of a two-by-two matrix. The matrix is built from the sheet resistances R1 (upper) and R2 (lower), the contact resistivity rho_c and the interlayer resistivity rho_i. A Kirchhoff resistor network, which does not use the eigenvalue formula, is asserted to reproduce both lengths, the mode shapes, the potential profile, and the front and end resistances. For 300 random parameter sets the program asserts the closed form, the bracketing of the uncoupled lengths, their product rule and the bounds on the front resistance. It also asserts the limits of strong and weak interlayer coupling, and that the two-dimensional Laplace problem approaches the sheet result for thin layers. For the silicide example the output gives decay lengths of 134.7 and 271.2 nm, and an end resistance 43 % above that of the single-length model. Of the neglected effects whose shift of the lengths is computed, heating the silicide to 400 K is the largest: it shortens the slow length by 11.5 %.

## Numerical verification

```python
"""
Result under test: under an equipotential metal on two stacked sheets, all
potentials decay with two lengths L_fast < L_slow, where 1/L^2 are the
eigenvalues of
    M = [[R1/rc + R1/ri, -R1/ri], [-R2/ri, R2/ri]].
R1, R2 : sheet resistances of upper and lower sheet (ohm per square)
rc     : contact resistivity metal / upper sheet (ohm nm^2)
ri     : interlayer resistivity upper / lower sheet (ohm nm^2)
d      : contact length (nm); currents are per unit width.
Internal units: nm, ohm, volt, ampere.  1 ohm cm^2 = 1e14 ohm nm^2.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import splu
from scipy.optimize import brentq
from scipy import constants as const


def decay_lengths(R1, R2, rc, ri):
    """Closed form; returns (L_fast, L_slow)."""
    trace = R1 / rc + R1 / ri + R2 / ri
    det = R1 * R2 / (rc * ri)
    root = np.sqrt((R1 / rc + R1 / ri - R2 / ri)**2 + 4 * R1 * R2 / ri**2)
    lam_fast = (trace + root) / 2
    lam_slow = det / lam_fast
    return np.array([lam_fast**-0.5, lam_slow**-0.5])


def mode_weights(R1, R2, rc, ri):
    """Split of the lower-sheet current at the front edge (fast, slow).

    Holds for injection in the lower sheet only. The modes also carry
    upper-sheet currents, which cancel at that edge, so these are not
    the modes' shares of the current entering the metal.
    """
    lam_fast, lam_slow = decay_lengths(R1, R2, rc, ri)**-2
    p_fast = (R2 / ri - lam_slow) / (lam_fast - lam_slow)
    return np.array([p_fast, 1 - p_fast])


def front_resistance(R1, R2, rc, ri, d):
    L = decay_lengths(R1, R2, rc, ri)
    return R2 * np.sum(mode_weights(R1, R2, rc, ri) * L / np.tanh(d / L))


def resistance_bounds(R1, R2, rc, ri, d):
    """Upper sheet shorted laterally (low), blocked laterally (high)."""
    Li = np.sqrt(ri / R2)
    LT = np.sqrt((rc + ri) / R2)
    return R2 * Li / np.tanh(d / Li) + rc / d, R2 * LT / np.tanh(d / LT)


def network(R1, R2, rc, ri, d, cells):
    """Kirchhoff ladder. Returns x and V[node, sheet, injected sheet]."""
    h = d / cells
    n = cells + 1
    main = np.full(n, 2.0)
    main[[0, -1]] = 1.0
    off = -np.ones(n - 1)
    chain = sp.diags([off, main, off], [-1, 0, 1])
    width = np.full(n, h)
    width[[0, -1]] = h / 2
    to_metal = sp.diags(width / rc)
    between = sp.diags(width / ri)
    A = sp.bmat([[chain / (R1 * h) + to_metal + between, -between],
                 [-between, chain / (R2 * h) + between]]).tocsc()
    rhs = np.zeros((2 * n, 2))
    rhs[0, 0] = 1.0
    rhs[n, 1] = 1.0
    V = splu(A).solve(rhs)
    return np.linspace(0, d, n), np.stack([V[:n], V[n:]], axis=1)


def thick_layer_lengths(R1, R2, rc, ri, t1, t2):
    """Two longest decay lengths of the 2D Laplace problem in two layers."""
    res1, res2 = R1 * t1, R2 * t2

    def mismatch(k):
        j_up = k * np.sin(k * t2) / res2
        b = np.cos(k * t2) - ri * j_up
        c = -res1 * j_up / k
        top = b * np.cos(k * t1) + c * np.sin(k * t1)
        slope = k * (-b * np.sin(k * t1) + c * np.cos(k * t1))
        return top / rc + slope / res1

    k_fast, k_slow = 1 / decay_lengths(R1, R2, rc, ri)
    middle = np.sqrt(k_fast * k_slow)
    slow = brentq(mismatch, 0.5 * k_slow, middle, xtol=1e-14)
    fast = brentq(mismatch, middle, 1.3 * k_fast, xtol=1e-14)
    return np.array([1 / fast, 1 / slow])


# ---------- example: silicide film on heavily doped n-type silicon ----------
t1, t2 = 20.0, 40.0                      # nm
resistivity1 = 1.5e-5 * 1e7              # ohm nm
resistivity2 = 4.0e-4 * 1e7              # ohm nm
R1, R2 = resistivity1 / t1, resistivity2 / t2
rc, ri = 5e-9 * 1e14, 2e-8 * 1e14        # ohm nm^2
d = 600.0                                # nm
pars = (R1, R2, rc, ri)
L = decay_lengths(*pars)
p = mode_weights(*pars)
Lc, Li = np.sqrt(rc / R1), np.sqrt(ri / R2)
LT = np.sqrt((rc + ri) / R2)
shape = 1 - (Li / L)**2                  # V_upper / V_lower in each mode

# ---------- lengths and mode shapes from a long resistor network ----------
x_long, V_long = network(*pars, 4000.0, 4000)
step = 150
transfer = V_long[step] @ np.linalg.inv(V_long[0])
factors, vectors = np.linalg.eig(transfer)
order = np.argsort(factors)
L_net = -x_long[step] / np.log(factors[order])
shape_net = (vectors[0] / vectors[1])[order]
assert np.allclose(L_net, L, rtol=1e-4)
assert np.allclose(shape_net, shape, rtol=1e-3)
assert shape_net[0] < 0 < shape_net[1]

# ---------- profile and resistances of the finite contact ----------
x, V = network(*pars, d, 1200)
modes = (R2 * p * L * np.cosh((d - x[:, None]) / L) / np.sinh(d / L))
V_lower = modes.sum(axis=1)
V_upper = (modes * shape).sum(axis=1)
front = front_resistance(*pars, d)
end = R2 * np.sum(p * L / np.sinh(d / L))
assert np.max(abs(V_lower - V[:, 1, 1])) < 1e-4 * front
assert np.max(abs(V_upper - V[:, 0, 1])) < 1e-4 * front
assert abs(front / V[0, 1, 1] - 1) < 1e-4
assert abs(end / V[-1, 1, 1] - 1) < 1e-3
collected = np.sum((V_upper[1:] + V_upper[:-1]) / 2 * np.diff(x)) / rc
assert abs(collected - 1) < 1e-4
low, high = resistance_bounds(*pars, d)
assert low < V[0, 1, 1] < high
end_single = R2 * LT / np.sinh(d / LT)

# ---------- random parameters: closed form, bracketing, bounds ----------
rng = np.random.default_rng(7)
for _ in range(300):
    a, b, c, e, length = 10**rng.uniform(-1.5, 1.5, 5)
    M = np.array([[a / c + a / e, -a / e], [-b / e, b / e]])
    eig = np.linalg.eigvals(M)
    assert np.all(np.isreal(eig)) and np.all(eig.real > 0)
    numeric = np.sort(eig.real**-0.5)
    assert np.allclose(numeric, decay_lengths(a, b, c, e), rtol=1e-7)
    single = np.sqrt([c / a, e / b])
    assert numeric[0] < single.min() and single.max() < numeric[1]
    assert abs(numeric.prod() / single.prod() - 1) < 1e-7
    lo, hi = resistance_bounds(a, b, c, e, length)
    value = front_resistance(a, b, c, e, length)
    assert lo * (1 - 1e-9) <= value <= hi * (1 + 1e-9)

# ---------- limits of strong and weak coupling between the sheets ----------


def matrix_lengths(ri_value):
    M = np.array([[R1 / rc + R1 / ri_value, -R1 / ri_value],
                  [-R2 / ri_value, R2 / ri_value]])
    return np.sort(np.linalg.eigvals(M).real**-0.5)


tight, loose = rc * 1e-5, rc * 1e5
strong = [np.sqrt(tight / (R1 + R2)), np.sqrt(rc * (R1 + R2) / (R1 * R2))]
weak = [np.sqrt(rc / R1), np.sqrt(loose / R2)]
assert np.allclose(matrix_lengths(tight), strong, rtol=1e-3)
assert np.allclose(matrix_lengths(loose), weak, rtol=1e-3)

# ---------- thin-layer limit of the 2D problem, and its real size ----------
thin = thick_layer_lengths(*pars, 0.01 * t1, 0.01 * t2)
assert np.allclose(thin, L, rtol=1e-5)
L_thick = thick_layer_lengths(*pars, t1, t2)

# ---------- other neglected effects ----------
Rm = 1.0e-5 * 1e7 / 100.0                # 100 nm of metal, 10 microohm cm
M3 = np.array([[Rm / rc, -Rm / rc, 0],
               [-R1 / rc, R1 / rc + R1 / ri, -R1 / ri],
               [0, -R2 / ri, R2 / ri]])
eig3 = np.sort(np.linalg.eigvals(M3).real)
assert abs(eig3[0]) < 1e-10 * eig3[2]    # common potential, constant or linear in x
L_metal = np.array([eig3[2], eig3[1]])**-0.5

T_room, T_hot = 300.0, 400.0
L_hot = decay_lengths(R1 * T_hot / T_room, R2, rc, ri)
q, hbar = const.e, const.hbar
donors = 2e20 * 1e6                      # m^-3
permittivity = 11.7 * const.epsilon_0
barrier = 0.6                            # eV
depletion = np.sqrt(2 * permittivity * barrier / (q * donors)) * 1e9
L_depl = decay_lengths(R1, R2 * t2 / (t2 - depletion), rc, ri)
kT = const.k * T_room / q
E00 = [hbar / 2 * np.sqrt(donors / (m * const.m_e * permittivity))
       for m in (0.19, 0.92)]
mobility = 1 / (q * donors * resistivity2 * 1e-9)
kF = (3 * np.pi**2 * donors / 6)**(1 / 3)   # six equal valleys
fermi = (hbar * kF)**2 / (2 * 0.32 * const.m_e) / q
free_path = hbar * kF * mobility / q * 1e9
current = 0.5e-3 / 1e3                   # A per nm of width
drop = current * (V_lower[0] - V_upper[0])
field = current * R2 * 10                # MV/cm


def row(name, pair):
    change = 100 * (pair / L - 1)
    print(f"{name}: fast {pair[0]:.1f} nm ({change[0]:+.1f} %), "
          f"slow {pair[1]:.1f} nm ({change[1]:+.1f} %)")


print(f"silicide: thickness {t1:.0f} nm, R1 = {R1:.2f} ohm/sq")
print(f"silicon: thickness {t2:.0f} nm, R2 = {R2:.1f} ohm/sq")
print(f"resistivity silicide {resistivity1*1e-7:.2e} ohm cm")
print(f"resistivity silicon {resistivity2*1e-7:.2e} ohm cm")
print(f"contact resistivity rho_c = {rc*1e-14:.1e} ohm cm2")
print(f"interlayer resistivity rho_i = {ri*1e-14:.1e} ohm cm2")
print(f"contact length d = {d:.0f} nm")
print(f"R1/rho_c = {R1/rc*1e6:.3f} per um2")
print(f"R1/rho_i = {R1/ri*1e6:.3f} per um2")
print(f"R2/rho_i = {R2/ri*1e6:.3f} per um2")
print(f"eigenvalue fast = {L[0]**-2*1e6:.3f} per um2")
print(f"eigenvalue slow = {L[1]**-2*1e6:.3f} per um2")
print(f"L_fast = {L[0]:.1f} nm = {L[0]*10:.0f} angstrom")
print(f"L_slow = {L[1]:.1f} nm = {L[1]*10:.0f} angstrom")
print(f"from network: L_fast {L_net[0]:.1f} nm, L_slow {L_net[1]:.1f} nm")
print(f"uncoupled lengths: Lc = {Lc:.1f} nm, Li = {Li:.1f} nm")
print(f"single-length model: LT = {LT:.1f} nm")
print(f"V1/V2 in modes: fast {shape[0]:.3f}, slow {shape[1]:.3f}")
print(f"lower-sheet current weights at front edge: fast {p[0]:.3f}, slow {p[1]:.3f}")
print(f"front resistance x width = {front*1e-3:.3f} ohm um")
print(f"same from network = {V[0,1,1]*1e-3:.3f} ohm um")
print(f"lower bound {low*1e-3:.3f}, upper bound {high*1e-3:.3f} ohm um")
print(f"end resistance x width = {end*1e-3:.4f} ohm um")
print(f"same from network = {V[-1,1,1]*1e-3:.4f} ohm um")
print(f"end, single-length model = {end_single*1e-3:.4f} ohm um")
print(f"end ratio two-length/single = {end/end_single:.3f}")
row("finite layer thickness", L_thick)
print(f"metal sheet resistance taken = {Rm:.2f} ohm/sq")
row("resistive metal", L_metal)
row(f"silicide at {T_hot:.0f} K, resistivity ~ T", L_hot)
print(f"donors {donors*1e-6:.1e} cm-3, barrier {barrier:.2f} eV")
print(f"depletion width = {depletion:.2f} nm")
row("depleted silicon", L_depl)
print(f"current per width = {current*1e6:.2f} mA/um")
print(f"largest interlayer voltage = {drop*1e3:.2f} mV")
print(f"kT/e at {T_room:.0f} K = {kT*1e3:.2f} mV")
print(f"tunnelling energy E00: {E00[0]:.3f} eV (mass 0.19), "
      f"{E00[1]:.3f} eV (mass 0.92)")
print(f"silicon mobility = {mobility*1e4:.1f} cm2/Vs")
print(f"Fermi energy = {fermi:.3f} eV = {fermi/kT:.1f} kT (mass 0.32)")
print(f"mean free path in silicon = {free_path:.1f} nm")
print(f"lateral field at contact edge = {field:.1e} MV/cm")
print("finished without a failed check")
```

Output:

```
silicide: thickness 20 nm, R1 = 7.50 ohm/sq
silicon: thickness 40 nm, R2 = 100.0 ohm/sq
resistivity silicide 1.50e-05 ohm cm
resistivity silicon 4.00e-04 ohm cm
contact resistivity rho_c = 5.0e-09 ohm cm2
interlayer resistivity rho_i = 2.0e-08 ohm cm2
contact length d = 600 nm
R1/rho_c = 15.000 per um2
R1/rho_i = 3.750 per um2
R2/rho_i = 50.000 per um2
eigenvalue fast = 55.151 per um2
eigenvalue slow = 13.599 per um2
L_fast = 134.7 nm = 1347 angstrom
L_slow = 271.2 nm = 2712 angstrom
from network: L_fast 134.7 nm, L_slow 271.2 nm
uncoupled lengths: Lc = 258.2 nm, Li = 141.4 nm
single-length model: LT = 158.1 nm
V1/V2 in modes: fast -0.103, slow 0.728
lower-sheet current weights at front edge: fast 0.876, slow 0.124
front resistance x width = 15.243 ohm um
same from network = 15.242 ohm um
lower bound 14.981, upper bound 15.827 ohm um
end resistance x width = 1.0185 ohm um
same from network = 1.0185 ohm um
end, single-length model = 0.7115 ohm um
end ratio two-length/single = 1.431
finite layer thickness: fast 136.4 nm (+1.3 %), slow 271.6 nm (+0.2 %)
metal sheet resistance taken = 1.00 ohm/sq
resistive metal: fast 134.6 nm (-0.1 %), slow 253.8 nm (-6.4 %)
silicide at 400 K, resistivity ~ T: fast 131.7 nm (-2.2 %), slow 240.1 nm (-11.5 %)
donors 2.0e+20 cm-3, barrier 0.60 eV
depletion width = 1.97 nm
depleted silicon: fast 131.7 nm (-2.2 %), slow 270.4 nm (-0.3 %)
current per width = 0.50 mA/um
largest interlayer voltage = 6.98 mV
kT/e at 300 K = 25.85 mV
tunnelling energy E00: 0.176 eV (mass 0.19), 0.080 eV (mass 0.92)
silicon mobility = 78.0 cm2/Vs
Fermi energy = 0.118 eV = 4.6 kT (mass 0.32)
mean free path in silicon = 5.1 nm
lateral field at contact edge = 5.0e-04 MV/cm
finished without a failed check
```
